# Event-driven Monte Carlo for the blue shift of donor-acceptor luminescence

To extract the sum of donor and acceptor binding energies from a pair-luminescence band, one must decide which Coulomb energy to subtract from the band position. That energy depends on the excitation level. In the example below, the mean moves up by about 13 meV when the capture rate rises by four decades, and even at weak excitation it stays about 27 meV above the distant-pair energy. Both numbers depend on where the donors sit, and the shift also depends on which acceptors are saturated, so they are computed here on random dopant configurations.

## Pair energy and rate

Take a donor and an acceptor a distance $R$ apart. Before emission both are neutral; afterwards the donor has charge $+e$ and the acceptor $-e$. For infinite separation the photon energy is
$$E_\infty=E_g-E_D-E_A,$$
where $E_g$ is the gap and $E_D,E_A$ are the binding energies. At finite $R$ the final state is lowered by the attraction $C/R$, with $C=e^2/(4\pi\epsilon_0\epsilon)$. The photon carries initial minus final energy, so the lowering enters with a plus sign:
$$E(R)=E_\infty+\frac CR .$$
Only this zero-phonon energy is followed. A phonon replica lies lower by a fixed phonon energy, and its mean shifts by the same amount if its relative strength does not depend on $R$.

If the acceptor orbital is compact, the overlap follows the donor tail $e^{-R/a}$. The rate contains its square:
$$W(R)=W_0e^{-2R/a}.$$
Close pairs are therefore both fast and high in energy. Both laws become unreliable when $R$ is comparable with $a$, so donors closer than $R_c=2a$ to an acceptor are left out.

The example uses rough values typical of nitrogen-aluminium pairs in 4H-SiC near 10 K: $E_g=3.26$, $E_D=0.06$ and $E_A=0.20$ eV, $\epsilon=10$, $a=1.3$ nm, donor density $n=10^{18}$ cm$^{-3}$ and acceptor density $10^{17}$ cm$^{-3}$. The prefactor $W_0=10^6$ s$^{-1}$ is assumed. Then $E_\infty=3.26-0.06-0.20=3.00$ eV, $C=144$ meV nm and $R_c=2.6$ nm.

## States and events

The crystal is n-type and partly compensated. Each ionized acceptor is accompanied by one ionized donor, its companion. A positive donor at distance $r$ from a negative acceptor has energy $-C/r$, so the nearest site is the lowest. Electrons are assumed to hop between donors fast enough to bring the positive charge there before anything else happens. Holes do not hop.

There are two kinds of event:

- **Capture.** An ionized acceptor captures a hole at rate $g$, and an electron neutralizes its companion in the same event.
- **Emission.** A neutral acceptor $j$ recombines with a neutral donor $i$ at rate $W_{ij}$. The acceptor becomes ionized and receives the nearest neutral donor as companion; this may be $i$ itself.

The numbers of ionized donors and acceptors are thus equal at all times. A companion is not reassigned if a nearer donor becomes neutral later, which is a simplification of full relaxation.

With $M$ ionized acceptors, the total event rate is
$$K=gM+\sum_{j\,\mathrm{neutral}}\ \sum_{i\,\mathrm{neutral}}W_{ij}.$$
The probability $P_0$ that nothing has happened obeys $dP_0/dt=-KP_0$, so $P_0=e^{-Kt}$. Setting this equal to a uniform random number $u$ gives the waiting time $t=-\ln u/K$. An event with rate $k_\alpha$ is then chosen with probability $k_\alpha/K$. Its probability in a short interval is $(K\,dt)(k_\alpha/K)=k_\alpha dt$, as the master equation demands. There is no time step and hence no time-step error.

```
place acceptors and donors in a periodic box
reject donors closer than Rc to any acceptor
ionize every acceptor; assign companions
repeat until the end time:
    L[j] = sum of W[i,j] over neutral donors i,
           for each neutral acceptor j
    K = g*M + sum(L)
    draw the waiting time
    add the part of it after burn-in to the averages
    if the end time is passed: stop
    with probability g*M/K:
        pick an ionized acceptor uniformly
        neutralize it and its companion
    otherwise:
        pick j in proportion to L[j]
        pick i in proportion to W[i,j]
        after burn-in: record C/R[i,j]
        ionize j; assign nearest neutral donor
```

A small system tests the event logic where acceptors compete. Two acceptors have distances $(1,2,2.5)$ and $(1.2,1.5,3)$ to three donors, with $W=5e^{-R}$ and $g=1$ in dimensionless units. Solving the master equation over its 7 states gives a total emission of 1.284; a simulation lasting 12,000 time units gives 1.279. Treating the acceptors as independent gives 1.487, which is 16% above the master equation. The two descriptions differ because a companion held by one acceptor is unavailable to the other.

## Why saturation raises the energy

For a single acceptor, let $L=\sum_iW_i$ be its total recombination rate when neutral, and $f$ the probability that it is neutral. Capture feeds this state and emission empties it:
$$\frac{df}{dt}=g(1-f)-Lf.$$
Setting the derivative to zero gives
$$f=\frac{g}{g+L},\qquad I=Lf=\frac{gL}{g+L},$$
where $I$ is the emission rate. For $g\ll L$ emission follows each capture after a time much shorter than the wait for the next one, so $I\simeq g$. For $g\gg L$ it is nearly always neutral and $I\simeq L$: it is saturated. An isolated pair crosses over at $W(R)=g$, or
$$R_g=\frac a2\ln\frac{W_0}{g},$$
which is 6.0 nm at $g=100$ s$^{-1}$.

Now take many independent acceptors. Let $e_j=\sum_iW_{ij}(C/R_{ij})/L_j$ be the mean Coulomb energy emitted by acceptor $j$; it does not depend on $g$. The band mean is
$$\langle e\rangle=\frac{\sum_jI_je_j}{\sum_jI_j}.$$
Since $\ln I_j=\ln g+\ln L_j-\ln(g+L_j)$,
$$\frac{d\ln I_j}{d\ln g}=1-\frac{g}{g+L_j}=1-f_j .$$
Thus $dI_j/d\ln g=I_j(1-f_j)$, and the quotient rule gives
$$\frac{d\langle e\rangle}{d\ln g}
=\langle e(1-f)\rangle-\langle e\rangle\langle1-f\rangle
=-\mathrm{Cov}_I(e,f),$$
where all averages are weighted by $I_j$. The band moves up if the more saturated acceptors emit at lower energy.

For isolated pairs this holds: as $R$ grows, $C/R$ falls and $f$ rises, so the covariance is negative unless all distances are equal. With several donors per acceptor it can fail. Compare an acceptor that has one donor at $R_1$ with another that has two donors at $R_1+0.3a$. The second is faster, because $2e^{-0.6}=1.10>1$, yet it emits at lower energy. Stronger pumping shifts weight to the second acceptor and lowers the mean of these two. The blue shift is therefore a property of the ensemble, not of every configuration.

For the example at $g=100$ s$^{-1}$, 20,000 random donor surroundings give $-\mathrm{Cov}_I(e,f)=1.50\pm0.01$ meV per factor $e$ in $g$. Differentiating the configuration average derived next gives 1.51 meV.

## Average over random donors

For dilute acceptors the average over donor positions reduces to quadrature, which supplies a reference for the simulation. We need the mean of $W_i\,g/(g+L)$ for a donor $i$ at distance $R$. The denominator is removed with
$$\frac1{g+L}=\int_0^\infty e^{-(g+L)t}\,dt .$$
The expected number of donors between $R$ and $R+dR$ is $4\pi nR^2dR$. Given one donor there, the others remain independently placed, and $L=W(R)+L'$, where $L'$ comes from the others.

To average $e^{-L't}$, divide space into small cells of volume $v$. A cell is empty with probability $1-nv$ and contributes 1, or holds a donor with probability $nv$ and contributes $e^{-Wt}$. Its mean factor is $1-nv(1-e^{-Wt})$. The product over cells tends, as $v\to0$, to
$$S(t)=\exp\left\{-4\pi n\int_{R_c}^{\infty}r^2\left[1-e^{-W(r)t}\right]dr\right\}.$$
Collecting the factors gives the emission per acceptor and unit distance:
$$s(R)=4\pi nR^2W(R)\,g\int_0^\infty e^{-[g+W(R)]t}S(t)\,dt,\quad R>R_c .$$
The total emission is $\int s\,dR$, and the mean Coulomb energy is $\int s\,(C/R)\,dR/\int s\,dR$.

The spectrum per unit energy needs a Jacobian. With $y=C/R$, $|dR/dy|=R^2/C$, so the spectral peak is the maximum of $R^2s(R)$, not of $s(R)$.

**Strong pumping.** For $g\to\infty$ the time integral is confined to $t\sim1/g$, where $S$ and $e^{-Wt}$ tend to 1. Hence $g\int\cdots dt\to1$ and $s\to4\pi nR^2W$. Put $k=2/a$ and $x=kR_c$. Integration by parts gives
$$\int_{R_c}^{\infty}Re^{-kR}dR=\frac{(x+1)e^{-x}}{k^2},$$
$$\int_{R_c}^{\infty}R^2e^{-kR}dR=\frac{(x^2+2x+2)e^{-x}}{k^3}.$$
Their ratio times $C$ is the limiting mean:
$$\left\langle\frac CR\right\rangle_{\infty}=Ck\,\frac{x+1}{x^2+2x+2}.$$
Here $k=1.538$ nm$^{-1}$ and $x=4$, so the result is $144\times1.538\times5/26=42.6$ meV. It depends directly on the cutoff.

**Weak pumping.** For $g\to0$ every acceptor emits at rate $g$, and the mean becomes the unweighted average of $e_j$. Quadrature at $g=10^{-4}$ s$^{-1}$ gives 26.8 meV. In this model, extrapolating the band to zero excitation therefore does not yield $E_\infty$, because each hole still recombines with a donor at finite distance.

## The simulated band

Each box holds 400 donors and 40 acceptors. Its side is $(400/10^{-3}\ \mathrm{nm}^{-3})^{1/3}=73.7$ nm, and distances are taken to the nearest periodic image. Sixteen boxes are used, the same ones at every $g$. Each run discards a time $6/g$. An isolated acceptor relaxes at rate $g+L\geq g$, so at most $e^{-6}=0.25\%$ of its initial deviation survives. Acceptors that compete for donors can relax more slowly, so for a whole box this is a guide and not a bound. The measuring time is set to give about 800 emissions per run.

The simulated mean of $C/R$, the peak from quadrature and the simulated neutral fraction are:

| $g$ (s$^{-1}$) | mean (meV) | peak (meV) | neutral |
|---|---:|---:|---:|
| $1$ | $27.1\pm0.3$ | 20.9 | 0.07 |
| $10$ | $28.7\pm0.3$ | 22.6 | 0.20 |
| $10^2$ | $31.3\pm0.4$ | 26.1 | 0.43 |
| $10^3$ | $35.5\pm0.4$ | 31.9 | 0.70 |
| $10^4$ | $39.7\pm0.5$ | 40.3 | 0.91 |

The mean photon energy rises from 3.027 to 3.040 eV. The shift is $12.6\pm0.4$ meV, and quadrature also gives 12.6 meV. The simulated means lie 0.2 to 0.5 meV below quadrature, at most 1.2 standard errors. The common sign is not five independent pieces of evidence, because the boxes are shared. Competition for donors may contribute, but these data do not establish it.

The quoted errors come from a jackknife over boxes. If $\theta_b$ is the result with box $b$ omitted and $\bar\theta$ is the average of the $B$ such results, then
$$\sigma^2=\frac{B-1}{B}\sum_{b=1}^{B}(\theta_b-\bar\theta)^2 .$$
For the shift, the difference is formed before the jackknife. Variations common to both pump levels then partly cancel: the error is 0.39 meV, whereas combining the two separate errors as if independent would give 0.56 meV.

Three readings of the band need care:

- **Peak or mean.** The peak moves by $40.3-20.9=19.4$ meV, well over the shift of the mean. Measured peaks must be compared with calculated peaks. The tabulated peaks omit the field of other charged pairs discussed below, which reduces the peak shift by roughly 1 meV.
- **Mean distance.** At $g=1$ s$^{-1}$ the mean emitting distance is 5.84 nm, and $144/5.84=24.7$ meV, below the true mean of 27.1 meV. Since $1/R$ is convex, the energy must be averaged, not the distance.
- **Pump axis.** Emission per acceptor rises from 0.925 to 918 s$^{-1}$, a factor of 992 for a factor of $10^4$ in $g$. The shift is 3.1 meV per decade of $g$ but $12.6/\log_{10}992=4.2$ meV per decade of emitted intensity.

For a 1 μm layer excited by 3.5 eV photons, with every absorbed photon feeding this band, the absorbed power rises from about 0.005 to 5 mW/cm$^2$. Other recombination channels would raise these values.

The binding-energy sum shows the practical consequence. Ignoring the Coulomb term gives $3.260-3.027=0.233$ eV at the weakest pump and $3.260-3.040=0.220$ eV at the strongest, while the input sum is 0.260 eV.

## Cost and numerical stability

Recomputing all $L_j$ costs of order $N_AN_D$ operations per event, here 16,000 multiplications, and the matrix $W$ needs the same number of entries. In steady state there are two events per emitted photon. For larger boxes, $L_j$ can be updated when a donor changes state, at a cost of order $N_A$. Adding and subtracting a rate near $2\times10^4$ s$^{-1}$ in double precision leaves a rounding residue of order $10^{-12}$ s$^{-1}$. This is negligible here, and rebuilding the sums occasionally keeps it from accumulating in very long runs.

Longer runs reduce counting noise but not the variation between dopant configurations; that requires more boxes or larger ones. A useful stationarity check is that captures balance emissions, so emission per acceptor must equal $g$ times the ionized fraction. At $g=10^4$ s$^{-1}$ this product is $10^4(1-0.908)=920$ s$^{-1}$, against 918 s$^{-1}$ counted.

Only $g/W_0$ affects the stationary band, because multiplying both by one factor merely rescales time. An error of ten in the assumed $W_0$ therefore displaces the $g$ axis by one decade. The shift between fixed values of $g$ then changes too: with $W_0=10^7$ s$^{-1}$ it is 8.8 meV instead of 12.6 meV.

## Where the model fails

**Close pairs.** About 7% of acceptors would have a donor inside the cutoff. Lowering $R_c$ to 2.0 nm, with all else fixed, raises the quadrature shift from 12.6 to 16.3 meV. This change is about as large as that caused by a tenfold increase of $W_0$, but has the opposite sign. With $R_c$ held at 2.6 nm, $a=1.1$ nm gives 14.0 meV and $a=1.5$ nm gives 10.7 meV; the anisotropic electron mass makes a single $a$ an approximation.

**Other charged pairs.** Emission adds a positive charge at donor $i$ and a negative one at acceptor $j$. With $p_k$ the companion of another ionized acceptor $k$, the photon energy changes by
$$-C\sum_k\left(\frac1{r_{ip_k}}-\frac1{r_{ik}}-\frac1{r_{jp_k}}+\frac1{r_{jk}}\right).$$
Evaluated in the simulated boxes with nearest images and without feedback on the events, this term has an rms value of 8.7 meV at $g=1$ s$^{-1}$ and 1.0 meV at $10^4$ s$^{-1}$. These rms values are rough. Donors have no minimum separation in the model, so the fourth moment of $1/r_{ip_k}$ diverges and the sampled rms is sensitive to rare close donor pairs; other sets of boxes give 9 to 16 meV at $g=1$ s$^{-1}$. The term broadens the weakly pumped band appreciably and raises its peak by roughly 1 meV. Including it gives a shift of $14.1\pm0.6$ meV in these boxes. Convergence of this correction with box size is not established, so it indicates a possible change of order 1 meV and not a precise value.

**Electron relaxation and temperature.** With a rough attempt rate of $10^{12}$ s$^{-1}$, hopping over the donor spacing radius of 6.2 nm proceeds at $7\times10^7$ s$^{-1}$, against 72 s$^{-1}$ for recombination at that distance. The hop the model needs carries the charge from the emitting donor to the new companion and competes with capture. It occurs in 12 to 18% of emissions, over a mean distance of 6 to 9 nm; at 9 nm the rate is still about $10^6$ s$^{-1}$, and the direct hop is slower than $g$ in about 0.2% of emissions. This supports fast relaxation, although energy barriers are ignored. At 10 K, 13% of acceptors have their two nearest donors within $k_BT$ in Coulomb energy, so their companion is not sharply defined. At 77 K the same attempt rate gives thermal release from donors at about $10^8$ s$^{-1}$, much faster than recombination. This rate alone does not say how many donors are empty, because released electrons are recaptured. It does mean that recombination of free electrons with neutral acceptors, which the model omits, may have to be included.

**Real 4H-SiC.** The doping chosen is plausible for compensated material, but nitrogen occupies two kinds of site, with binding energies of very roughly 0.06 and 0.12 eV. The single donor level is thus the assumption most clearly broken. Pairs with the deeper donor have $E_\infty$ lower by about 60 meV, several times the calculated shift, so the two series must be separated before a band position is interpreted. That difference also exceeds typical Coulomb energies here, so the companion would often be a shallow donor rather than the nearest one; the effect on the shift has not been computed. In heavily doped material near $10^{19}$ cm$^{-3}$, $n^{1/3}a$ reaches 0.28, above the rough metallic threshold of 0.25, and isolated donor levels cease to be a sound starting point. Finally, 3.26 eV is close to the low-temperature exciton gap, whereas $E_\infty$ requires the band-to-band gap, which is higher by the exciton binding energy of about 20 meV or more. This does not affect the shift, but it enters an extracted $E_D+E_A$ in full.

The numerical output lists the remaining estimates, including hole hopping and the free-hole density. Its value for the unpaired donor charge is only an upper bound: it supposes that free electrons are captured by unpaired ionized donors alone, whereas the companions capture them too.

## Values computed for the example and the checks

```
Inputs: gap 3.26 eV, donor 0.06 eV, acceptor 0.2 eV
eps 10.0, a 1.3 nm, cutoff 2.6 nm, W0 1e+06 1/s
N_D 1e+18, N_A 1e+17 1/cm^3, T 10.0 K
E_inf 3.000 eV, Coulomb constant C 144.00 meV nm
Mean-spacing radius: donors 6.20, acceptors 13.37 nm
W at cutoff 1.83e+04 1/s, at donor radius 71.6 1/s
Small system: 7 states, total emission (units of g):
  master 1.2836, Monte Carlo 1.2789, independent acceptors 1.4870
Slope at g=100 1/s: quadrature 1.509, covariance 1.499 +- 0.012 meV per e-fold
Boxes 16, side 73.68 nm, each 400 donors, 40 acceptors
Limits of mean C/R: weak (g=1e-4 1/s) 26.79, strong 42.60 meV
g 1e+00 1/s: mean C/R MC 27.13 +- 0.32, theory 27.51 meV
  mean photon energy MC 3.0271 eV, peak C/R theory 20.9 meV
  neutral acceptors 0.069, mean emitting R 5.84 nm
  emission per acceptor 0.925 1/s, least absorbed power 0.0052 mW/cm^2
g 1e+01 1/s: mean C/R MC 28.68 +- 0.31, theory 28.92 meV
  mean photon energy MC 3.0287 eV, peak C/R theory 22.6 meV
  neutral acceptors 0.200, mean emitting R 5.47 nm
  emission per acceptor 7.83 1/s, least absorbed power 0.044 mW/cm^2
g 1e+02 1/s: mean C/R MC 31.32 +- 0.37, theory 31.64 meV
  mean photon energy MC 3.0313 eV, peak C/R theory 26.2 meV
  neutral acceptors 0.431, mean emitting R 4.95 nm
  emission per acceptor 56.1 1/s, least absorbed power 0.31 mW/cm^2
g 1e+03 1/s: mean C/R MC 35.47 +- 0.43, theory 35.79 meV
  mean photon energy MC 3.0355 eV, peak C/R theory 31.8 meV
  neutral acceptors 0.700, mean emitting R 4.32 nm
  emission per acceptor 304 1/s, least absorbed power 1.7 mW/cm^2
g 1e+04 1/s: mean C/R MC 39.70 +- 0.46, theory 40.15 meV
  mean photon energy MC 3.0397 eV, peak C/R theory 40.3 meV
  neutral acceptors 0.908, mean emitting R 3.83 nm
  emission per acceptor 918 1/s, least absorbed power 5.1 mW/cm^2
Blue shift g=1 to 1e4 1/s: MC 12.58 +- 0.39, theory 12.64 meV
Average MC shift per decade of g: 3.14 meV
Neglected effects:
Other pairs' field, g=1: mean -1.56, rms 8.72 meV
Other pairs' field, g=1e4: mean -0.01, rms 1.03 meV
Blue shift with that field added: 14.13 +- 0.61 meV
Acceptors with a donor inside cutoff: 7.1 %
Theory shift with cutoff 2.0 nm: 16.35 meV
Theory shift with a = 1.1 nm: 13.96, a = 1.5 nm: 10.65 meV
kT 0.862 meV; companion gap below kT in 13.4 % of acceptors
Donor thermal release: 5.8e-19 1/s at 10 K, 1.2e+08 1/s at 77 K
Donor hopping at donor radius: 7.2e+07 1/s
Hole radius 0.44 nm, hole hopping 2.5e-15 1/s
Donor overlap N_D^(1/3) a = 0.130 (metal near 0.25)
Unpaired donor charge / N_A at g=1e4 1/s: 9.6e-04
Free holes at g=1e4 1/s: 1.0e+12 1/cm^3
```
